# Antiphase Diffraction Width of One-Dimensional Terraces with Exponential Width Distribution: verification in Python

```python
# Result under test: terraces with independent exponential widths of mean L,
# separated by single up or down steps, give at antiphase (phase per step = odd
# multiple of pi) the intensity per length I(q) = 2*kappa/(kappa^2 + q^2), with
# half-width at half maximum kappa = 2/L.
# q: angular wave number along the surface, measured from the specular beam.
# Random-surface tests use L = 1; the worked example uses nm.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import j0, voigt_profile


def lorentzian(q, kappa):
    return 2 * kappa / (kappa**2 + q**2)


def half_width(profile, upper):
    """Wave number where a profile falls to half its value at q = 0."""
    return brentq(lambda q: profile(q) - 0.5 * profile(0.0), 0.0, upper)


def silent_strip_intensity(q, mean, strip):
    """Antiphase intensity if a strip after each step does not scatter."""
    missing = quad(lambda x: (np.exp(-2 * x / mean)
                              - np.exp(-(strip + x) / mean)) * np.cos(q * x),
                   0, strip)[0]
    return lorentzian(q, 2 / mean) - 2 * missing


def renewal_intensity(q, mean, order):
    """Antiphase intensity for gamma-distributed widths of given order."""
    p = (1 + 1j * q * mean / order) ** (-order)
    return 4 / (mean * q**2) * ((1 - p) / (1 + p)).real


# ---- Scattering from explicitly built random surfaces (L = 1) ----
rng = np.random.default_rng(12345)
length, n_terraces, batch, n_batches = 200.0, 320, 1500, 8
# multiples of 2*pi/length: the sharp central spike does not leak to these q
q_values = 2 * np.pi / length * np.array([16, 32, 64, 128])
phase_off = 2 * np.pi / 3
double_test, strip_test = 0.2, 0.3
names = ["antiphase", "random steps off antiphase",
         "two levels off antiphase", "double steps", "silent strips"]
sums = np.zeros((5, len(q_values)))
for _ in range(n_batches):
    widths = rng.exponential(1.0, (batch, n_terraces))
    right = np.cumsum(widths, axis=1)
    assert right[:, -1].min() > length
    left = np.minimum(right - widths, length)
    right = np.minimum(right, length)
    live = np.minimum(left + strip_test, right)
    steps = rng.choice([-1, 1], size=widths.shape)
    heights = np.cumsum(steps, axis=1)
    size = np.where(rng.random(widths.shape) < double_test, 2, 1)
    heights_double = np.cumsum(steps * size, axis=1)
    start = rng.integers(0, 2, (batch, 1))
    levels = (start + np.arange(n_terraces)) % 2
    factors = [np.exp(1j * np.pi * heights), np.exp(1j * phase_off * heights),
               np.exp(1j * phase_off * levels),
               np.exp(1j * np.pi * heights_double)]
    for iq, q in enumerate(q_values):
        end_wave = np.exp(-1j * q * right)
        piece = (end_wave - np.exp(-1j * q * left)) / (-1j * q)
        live_piece = (end_wave - np.exp(-1j * q * live)) / (-1j * q)
        for case, factor in enumerate(factors):
            amplitude = np.sum(factor * piece, axis=1)
            sums[case, iq] += np.sum(np.abs(amplitude) ** 2)
        amplitude = np.sum(factors[0] * live_piece, axis=1)
        sums[4, iq] += np.sum(np.abs(amplitude) ** 2)
n_surfaces = batch * n_batches
simulated = sums / (n_surfaces * length)
predicted = np.array([
    lorentzian(q_values, 2.0),
    lorentzian(q_values, 1 - np.cos(phase_off)),
    np.sin(phase_off / 2) ** 2 * lorentzian(q_values, 2.0),
    lorentzian(q_values, 2 * (1 - double_test)),
    [silent_strip_intensity(q, 1.0, strip_test) for q in q_values]])
deviation = np.abs(simulated / predicted - 1)
# sampling error of one mean intensity is about 1/sqrt(12000) = 0.9 percent
assert np.all(deviation < 0.05), deviation
inverse = 1 / simulated[0]
slope, intercept = np.polyfit(q_values**2, inverse, 1, w=1 / inverse)
simulated_half_width = np.sqrt(intercept / slope)
assert abs(simulated_half_width - 2) < 0.08

# ---- Fourier integral of the correlation ----
for q in (0.3, 2.0, 5.0):
    integral = 2 * quad(lambda x: np.exp(-2 * x) * np.cos(q * x), 0, 30,
                        limit=300)[0]
    assert abs(integral - lorentzian(q, 2.0)) < 1e-8

# ---- Unequal coverage, from the generator of a two-level Markov process ----
coverage = 0.4
mean_up, mean_down = 2 * coverage, 2 * (1 - coverage)
generator = np.array([[-1 / mean_up, 1 / mean_up],
                      [1 / mean_down, -1 / mean_down]])
signs = np.array([1.0, -1.0])
occupation = np.array([coverage, 1 - coverage])
rate_unequal = 1 / mean_up + 1 / mean_down
spike_unequal = (1 - 2 * coverage) ** 2
for x in (0.2, 0.7, 2.0):
    direct = np.sum(occupation * signs * (expm(generator * x) @ signs))
    formula = spike_unequal + (1 - spike_unequal) * np.exp(-rate_unequal * x)
    assert abs(direct - formula) < 1e-12

# ---- Second-order gamma widths: each terrace has two exponential stages ----
ring = 2.0 * (np.roll(np.eye(4), 1, axis=1) - np.eye(4))
ring_signs = np.array([1.0, 1.0, -1.0, -1.0])
for q in (0.2, 1.0, 1.8, 4.0):
    resolvent = np.linalg.solve(1j * q * np.eye(4) - ring, ring_signs)
    direct = 2 * np.mean(ring_signs * resolvent).real
    assert abs(direct - renewal_intensity(q, 1.0, 2)) < 1e-10
    assert abs(renewal_intensity(q, 1.0, 1) - lorentzian(q, 2.0)) < 1e-10
gamma_peak = minimize_scalar(lambda q: -renewal_intensity(q, 1.0, 2),
                             bounds=(0.5, 4.0), method="bounded")
gamma_centre = renewal_intensity(1e-3, 1.0, 2)
gamma_ratio = -gamma_peak.fun / gamma_centre
assert gamma_ratio > 1.1

# ---- Isotropic surface: point detector and transverse integration ----
for q in (0.5, 2.0, 4.0):
    hankel = 2 * np.pi * quad(lambda r: r * np.exp(-2 * r) * j0(q * r),
                              0, 25, limit=300)[0]
    assert abs(hankel - 2 * np.pi * 2 / (4 + q * q) ** 1.5) < 1e-7
    slit = quad(lambda t: 2 / (4 + q * q + t * t) ** 1.5, -np.inf, np.inf)[0]
    assert abs(slit - lorentzian(q, 2.0)) < 1e-7

# ---- Worked example: rough typical values for a thin NiO(001) film ----
lattice = 0.418          # nm, cubic lattice constant
mean_width = 10.0        # nm
incidence = np.radians(4.0)
phase_order = 7          # phase per step in units of pi
step_height = lattice / 2
column = lattice / 2     # spacing of atomic columns along x
kappa = 2 / mean_width
q_z = phase_order * np.pi / step_height
k = q_z / (2 * np.cos(incidence))
energy = (const.hbar * k * 1e9) ** 2 / (2 * const.m_e * const.e)
exit_angle = np.arcsin(np.sin(incidence) + kappa / k)
angle_half = np.degrees(exit_angle - incidence)
ideal_half = half_width(lambda q: lorentzian(q, kappa), 10 * kappa)
assert abs(ideal_half - kappa) < 1e-10

# Atomic columns: enumerate steps on bonds, then sum the lattice series
p_step = column / mean_width
for n in (1, 4, 8):
    average = 0.0
    for bonds in itertools.product((0, 1), repeat=n):
        count = sum(bonds)
        weight = p_step**count * (1 - p_step) ** (n - count)
        average += weight * (-1) ** count
    assert abs(average - (1 - 2 * p_step) ** n) < 1e-12
sites = np.arange(1, 2000)
decay = (1 - 2 * p_step) ** sites
lattice_half = half_width(
    lambda q: column * (1 + 2 * np.sum(decay * np.cos(q * column * sites))),
    10 * kappa)
lattice_formula = 2 / column * np.arcsin(p_step / np.sqrt(1 - 2 * p_step))
assert abs(lattice_half - lattice_formula) < 1e-9

# Instrument: Gaussian with full width 2*pi/(transfer width)
transfer = 100.0         # nm, rough
gauss_half = np.pi / transfer
sigma = gauss_half / np.sqrt(2 * np.log(2))
voigt_half = half_width(lambda q: voigt_profile(q, sigma, kappa), 10 * kappa)

energy_error = 1.0       # eV, rough
phase = phase_order * np.pi
phase_error = phase * (np.sqrt(1 + energy_error / energy) - 1)
energy_half = (1 - np.cos(phase + phase_error)) / mean_width
energy_spike = np.cos((phase + phase_error) / 2) ** 2
scan_phase = k * step_height * (np.cos(exit_angle) - np.cos(incidence))
unequal_half = rate_unequal / mean_width
double_fraction = 0.05
double_half = 2 * (1 - double_fraction) / mean_width
strip = 0.5              # nm, rough width of disturbed scattering at a step
strip_half = half_width(
    lambda q: silent_strip_intensity(q, mean_width, strip), 10 * kappa)
island_half = half_width(lambda q: (kappa**2 + q * q) ** -1.5, 10 * kappa)


def change(value):
    return 100 * (value / kappa - 1)


print("RANDOM SURFACES, lengths in units of L")
print(f"number of surfaces: {n_surfaces}; length of each: {length:.0f} L")
for q, found, formula in zip(q_values, simulated[0], predicted[0]):
    print(f"q L = {q:.3f}: I/L simulated {found:.4f}, formula {formula:.4f}")
print(f"half-width times L from simulation: {simulated_half_width:.3f}")
print(f"off-antiphase test phase: {np.degrees(phase_off):.0f} degrees")
print(f"double-step test fraction: {double_test:.2f}")
print(f"silent-strip test width: {strip_test:.2f} L")
for name, values in zip(names, deviation):
    print(f"largest deviation, {name}: {100 * values.max():.2f} %")
print("EXAMPLE: NiO(001), rough typical parameters")
print(f"lattice constant: {lattice:.3f} nm")
print(f"step height and column spacing: {step_height:.3f} nm")
print(f"mean terrace width L: {mean_width:.1f} nm")
print(f"incidence from normal: {np.degrees(incidence):.1f} degrees")
print(f"phase per step: {phase_order} pi")
print(f"normal momentum transfer: {q_z:.2f} nm^-1")
print(f"electron wave number: {k:.2f} nm^-1")
print(f"electron energy: {energy:.1f} eV")
print(f"peak half-width 2/L: {ideal_half:.4f} nm^-1")
print(f"peak full width 4/L: {2 * ideal_half:.4f} nm^-1")
print(f"half-width in exit angle: {angle_half:.3f} degrees")
print(f"L recovered as 4/(full width): {4 / (2 * ideal_half):.2f} nm")
print("NEGLECTED EFFECTS: half-width and change from 2/L")
print(f"atomic columns: {lattice_half:.4f} nm^-1, {change(lattice_half):+.2f} %")
print(f"transfer width: {transfer:.0f} nm; Gaussian half-width:"
      f" {gauss_half:.4f} nm^-1")
print(f"with instrument: {voigt_half:.4f} nm^-1, {change(voigt_half):+.2f} %")
print(f"energy error {energy_error:.1f} eV: phase error {phase_error:.3f} rad")
print(f"random steps, energy error: {change(energy_half):+.2f} %")
print(f"two levels, energy error: spike weight {energy_spike:.5f}")
print(f"phase drift from centre to half-width: {scan_phase:.4f} rad")
print(f"coverage {coverage:.2f}: {unequal_half:.4f} nm^-1,"
      f" {change(unequal_half):+.2f} %, spike weight {spike_unequal:.3f}")
print(f"double-step fraction {double_fraction:.2f}: {double_half:.4f} nm^-1,"
      f" {change(double_half):+.2f} %")
print(f"silent strip {strip:.1f} nm: {strip_half:.5f} nm^-1,"
      f" {change(strip_half):+.2f} %")
print(f"isotropic exponential correlation, point detector: {island_half:.4f} nm^-1,"
      f" {change(island_half):+.1f} %")
print(f"gamma widths, order 2: maxima at +/-{gamma_peak.x / mean_width:.4f}"
      " nm^-1")
print(f"gamma widths: maximum over central intensity {gamma_ratio:.3f}")
print(f"gamma widths: central intensity {gamma_centre:.3f} L")
print("all assertions hold")
```

It prints:

```
RANDOM SURFACES, lengths in units of L
number of surfaces: 12000; length of each: 200 L
q L = 0.503: I/L simulated 0.9309, formula 0.9406
q L = 1.005: I/L simulated 0.7899, formula 0.7983
q L = 2.011: I/L simulated 0.4976, formula 0.4974
q L = 4.021: I/L simulated 0.2003, formula 0.1983
half-width times L from simulation: 2.030
off-antiphase test phase: 120 degrees
double-step test fraction: 0.20
silent-strip test width: 0.30 L
largest deviation, antiphase: 1.05 %
largest deviation, random steps off antiphase: 1.19 %
largest deviation, two levels off antiphase: 1.05 %
largest deviation, double steps: 1.51 %
largest deviation, silent strips: 1.26 %
EXAMPLE: NiO(001), rough typical parameters
lattice constant: 0.418 nm
step height and column spacing: 0.209 nm
mean terrace width L: 10.0 nm
incidence from normal: 4.0 degrees
phase per step: 7 pi
normal momentum transfer: 105.22 nm^-1
electron wave number: 52.74 nm^-1
electron energy: 106.0 eV
peak half-width 2/L: 0.2000 nm^-1
peak full width 4/L: 0.4000 nm^-1
half-width in exit angle: 0.218 degrees
L recovered as 4/(full width): 10.00 nm
NEGLECTED EFFECTS: half-width and change from 2/L
atomic columns: 0.2043 nm^-1, +2.17 %
transfer width: 100 nm; Gaussian half-width: 0.0314 nm^-1
with instrument: 0.2052 nm^-1, +2.59 %
energy error 1.0 eV: phase error 0.104 rad
random steps, energy error: -0.27 %
two levels, energy error: spike weight 0.00268
phase drift from centre to half-width: -0.0030 rad
coverage 0.40: 0.2083 nm^-1, +4.17 %, spike weight 0.040
double-step fraction 0.05: 0.1900 nm^-1, -5.00 %
silent strip 0.5 nm: 0.19953 nm^-1, -0.24 %
isotropic exponential correlation, point detector: 0.1533 nm^-1, -23.4 %
gamma widths, order 2: maxima at +/-0.1820 nm^-1
gamma widths: maximum over central intensity 1.207
gamma widths: central intensity 0.500 L
all assertions hold
```
